\section*{Threshold spread of metal gates with unequal grains}

\section*{Question}

I am estimating the threshold variability of a transistor whose metal gate is polycrystalline. Each grain has one of two work functions, depending on its orientation. Treating the gate as $N$ equal grains, I get a threshold standard deviation of $s/\sqrt N$, where $s$ is the standard deviation of the grain work function.

Real grains are not equal, so I generated a Poisson-Voronoi film: nuclei scattered at random, each point of the film belonging to its nearest nucleus. I kept the mean grain area the same. I expected the size differences to average out for a gate covering many grains, but my simulated spread stays above $s/\sqrt N$. Does the excess survive for large gates, and can it be calculated? The gate edge also cuts through grains, and I do not know how much that matters.

\section*{Answer}

The excess survives. Both spreads fall as $1/\sqrt N$, but with different prefactors, and the ratio of the prefactors follows from the second moment of the grain area.

\subsection*{Why the size differences do not average out}

Let the gate have area $A$ and the grains mean area $\bar a$, with $N=A/\bar a$. Grain $i$ covers a fraction $f_i$ of the gate and has work function $\varphi_i$. I assume that the $\varphi_i$ are independent, have a common mean and variance $s^2$, and are unrelated to grain size or shape. I also assume that the threshold follows the area average. With $\varphi$ in eV and $V_T$ in volts,
\begin{equation}
V_T=\text{const}+\sum_i f_i\varphi_i ,\qquad \sum_i f_i=1 .
\end{equation}
For a fixed grain pattern the cross terms vanish by independence, so the variance is $s^2\sum_i f_i^2$. The mean is the same for every pattern, because the fractions sum to one, so variation of the pattern adds no further term:
\begin{equation}
\mathrm{Var}\,V_T=s^2\,\Big\langle\sum_i f_i^2\Big\rangle .
\end{equation}
For many grains, ignore the cut ones for now and put $f_i=a_i/A$ with $A=N\bar a$:
\begin{equation}
\mathrm{Var}\,V_T\to s^2\,\frac{N\langle a^2\rangle}{N^2\bar a^2}
=\frac{s^2}{N}\left(1+\mathrm{CV}^2\right),
\qquad \mathrm{CV}^2=\frac{\langle a^2\rangle-\bar a^2}{\bar a^2}.
\label{eq:cv}
\end{equation}
A large grain enters with the square of its area, and the small grains do not compensate for it. Equal grains have $\mathrm{CV}=0$. At fixed $\bar a$, the standard deviation is therefore larger by $\sqrt{1+\mathrm{CV}^2}$, whatever the value of $N$ in this limit.

\subsection*{The second moment of a Poisson-Voronoi grain}

Take $\bar a=1$, so the nuclei have unit density. Place one nucleus at the origin $O$; the others remain a Poisson process. Points $\mathbf x$ and $\mathbf y$ both belong to the grain of $O$ if no other nucleus is closer to $\mathbf x$ than $|\mathbf x|$, or closer to $\mathbf y$ than $|\mathbf y|$. The union of two discs, centred on $\mathbf x$ and $\mathbf y$ and passing through $O$, must then be empty. A region of area $B$ is empty with probability $e^{-B}$, hence
\begin{equation}
\langle a^2\rangle=\int\! d^2x\int\! d^2y\; e^{-B(\mathbf x,\mathbf y)} .
\end{equation}

Write $|\mathbf x|=\rho c$ and $|\mathbf y|=\rho q$, with $c=\cos\alpha$, $q=\sin\alpha$ and $0\le\alpha\le\pi/2$. Let $\theta$ be the angle between the two vectors, and let $A_1$, $A_2$ be the angles at $\mathbf x$ and $\mathbf y$ in the triangle $O\mathbf x\mathbf y$:
\begin{equation}
\tan A_1=\frac{q\sin\theta}{c-q\cos\theta},\quad 0\le A_1\le\pi,\qquad A_2=\pi-\theta-A_1 .
\end{equation}
The circles share a chord through $O$. Their overlap consists of two circular segments with half-angles $A_1$ and $A_2$, so for $\rho=1$ its area is
\begin{equation}
c^2\left(A_1-\tfrac12\sin2A_1\right)+q^2\left(A_2-\tfrac12\sin2A_2\right).
\end{equation}
The half-chord is $h=c\sin A_1=q\sin A_2$, and the distance between centres is $d=c\cos A_1+q\cos A_2$. The two sine terms therefore add up to $-hd$. Since $hd$ is twice the area of the triangle, $hd=cq\sin\theta$. Subtracting the overlap from the total disc area $\pi(c^2+q^2)=\pi$ gives $B=\rho^2U$ with
\begin{equation}
U=\pi-c^2A_1-q^2A_2+cq\sin\theta .
\end{equation}

In the measure, the overall orientation gives $2\pi$, the two signs of $\theta$ give a factor 2, and the radial parts give $\rho^3cq\,d\rho\,d\alpha$. Since $\int_0^\infty\rho^3e^{-\rho^2U}d\rho=1/(2U^2)$,
\begin{equation}
\langle a^2\rangle=2\pi\int_0^\pi\! d\theta\int_0^{\pi/2}\! d\alpha\;\frac{\sin\alpha\cos\alpha}{U^2}=1.280 .
\end{equation}
The last value is by numerical quadrature. A sample of 120\,000 grains gave $1.278$. Thus $\mathrm{CV}=0.529$, and
\begin{equation}
\frac{\sigma_{\rm Voronoi}}{\sigma_{\rm equal}}\to\sqrt{1.280}=1.131 .
\end{equation}
The variance rises by 28 percent and the standard deviation by 13 percent. Put differently, the gate behaves as if it had $N/1.28\approx0.78N$ equal grains.

\subsection*{Grains cut by the gate edge}

For a square gate of side $L$, $\sum_if_i^2$ is the probability that two random points of the gate lie in the same grain. Let $p(r)$ be the probability that two film points a distance $r$ apart share a grain. The gate and its copy shifted by $r\le L$ in direction $\beta$ overlap in the area $(L-r|\cos\beta|)(L-r|\sin\beta|)$. The direction averages are $\langle|\cos\beta|\rangle=\langle|\sin\beta|\rangle=2/\pi$ and $\langle|\cos\beta\sin\beta|\rangle=1/\pi$, so the mean overlap is $L^2-4Lr/\pi+r^2/\pi$. Define
\begin{equation}
M_k=\int p(r)\,r^k\,d^2r=\Big\langle\int_{\rm grain}\!\!d^2x\int_{\rm grain}\!\!d^2y\,|\mathbf x-\mathbf y|^k\Big\rangle .
\end{equation}
The two forms agree because there is one grain per unit area. With $A=L^2=N$,
\begin{equation}
\frac{N\,\mathrm{Var}\,V_T}{s^2}=M_0-\frac{4}{\pi}\frac{M_1}{\sqrt N}+\frac{M_2}{\pi N}.
\label{eq:edge}
\end{equation}
This neglects grains longer than $L$. The Voronoi moments come from the same integral with the extra factor $|\mathbf x-\mathbf y|^k=\rho^kd^k$, where $d^2=1-2cq\cos\theta$:
\begin{equation}
M_k=2\pi\,\Gamma\!\left(2+\tfrac k2\right)\int_0^\pi\! d\theta\int_0^{\pi/2}\! d\alpha\;\frac{cq\,d^k}{U^{2+k/2}} .
\end{equation}
They are $M_0=1.2802$, $M_1=0.8489$ and $M_2=0.7360$. For equal square grains, placed at random offset and orientation, they are $1$, $0.5214$ and $0.3333$.

Cutting lowers both spreads, since it makes more and smaller pieces. It lowers the Voronoi spread by the larger fraction, because $M_1/M_0=0.663$ exceeds $0.521$. Expanding the square root of the ratio to first order in $1/\sqrt N$,
\begin{equation}
\frac{\sigma_{\rm Voronoi}}{\sigma_{\rm equal}}\simeq1.131\left[1-\frac{2}{\pi}\,\frac{0.663-0.521}{\sqrt N}\right]
=1.131\left[1-\frac{0.09}{\sqrt N}\right].
\end{equation}
The limit is thus approached from below: the full expression gives $1.110$ at $N=25$ and $1.130$ at $N=10\,000$. In the opposite limit, a gate much smaller than a grain almost always sees a single work function. Both spreads then tend to $s$ and the ratio tends to 1.

\subsection*{A gate of 100 nm by 100 nm}

Take $\bar a=100\ \mathrm{nm^2}$, so $N=100$, and two work functions $0.20$ eV apart with fractions $0.6$ and $0.4$. Then
\begin{equation}
s=0.20\sqrt{0.6\times0.4}\ \mathrm{eV}=0.098\ \mathrm{eV}.
\end{equation}
Without edge cuts, equal grains give $98/10=9.8$ mV and Voronoi grains $9.80\times1.131=11.1$ mV. With them, equation (\ref{eq:edge}) gives
\begin{align}
\text{Voronoi:}\quad &1.2802-0.1081+0.0023=1.174,\\
\text{equal squares:}\quad &1-0.0664+0.0011=0.935 .
\end{align}
Simulated gates with randomly drawn work functions gave $1.167$ and $0.939$, which tests the edge formula for both films. The spreads become $10.6$ and $9.5$ mV, and their ratio is $1.12$.

\subsection*{When is the area average a fair threshold?}

Equation (1) is an assumption about transport. To examine it, I treated the channel as a sheet whose local conductance depends on the local threshold shift, and solved for the current through 800 simulated gates of each kind on a coarse $40\times40$ grid.

In strong inversion of an n-channel device, where a high work function lowers the overdrive, with local conductance proportional to overdrive and a mean overdrive of $0.5$ V, the Voronoi spread was $0.958\pm0.003$ times that of the area average. An effective-medium estimate accounts for the 4 percent deficit. In a medium of conductance $G$, a disc of conductance $g$ has an internal field $2G/(g+G)$ times the applied one. Requiring the mean field to equal the applied field gives $\langle(g-G)/(g+G)\rangle=0$. In volts of overdrive, the grains have $g_1=0.42$ (high work function, fraction $f$) and $g_2=0.62$. Multiplying out,
\begin{equation}
G^2+0.20(2f-1)G-g_1g_2=0 .
\end{equation}
At $f=0.6$ this gives $G=0.491$. Differentiating with respect to $f$ gives $(2G+0.04)\,dG/df=-0.40\,G$. The area-average shift changes by $0.20\,df$, so the threshold shift $0.5-G$ changes by $2G/(2G+0.04)=0.96$ times as much. The sign depends on the channel type: in a p-channel device the high-work-function grains conduct better ($g_1=0.58$, $g_2=0.38$), and the same steps give $G=0.490$ and $2G/(2G-0.04)=1.04$, a 4 percent excess.

In subthreshold at 300 K, assuming the ideal slope of about 60 mV per decade, the local conductance varies as $e^{-\delta/(25.85\ \mathrm{mV})}$, where $\delta$ is the local threshold shift. The spread was then $3.0\pm0.1$ times that of the area average, so the linear law fails there. The quoted error covers the sampling of gates, not the coarseness of the grid. On a smaller sample (sampling error $0.3$), discretisations that bound the conductance from below and from above gave $2.7$ and $3.2$ on the $40\times40$ grid and $2.9$ and $3.1$ on an $80\times80$ grid, so the factor is known only as about 3. The ratio of Voronoi to equal grains was $1.17\pm0.07$, but this value is not converged: a node-based discretisation on the same grid gives $0.95\pm0.05$. It therefore says nothing about whether the 13 percent survives in subthreshold. This calculation lets the channel potential follow every grain boundary sharply; lateral smoothing, which it omits, reduces the contrast, and not slightly. In a linear electrostatic estimate, with the depletion edge treated as a conductor, a work-function pattern of wavenumber $k$ reaches the surface in proportion to $[\cosh kt+(\epsilon_{\rm Si}/\epsilon_{\rm ox})\sinh kt\,\coth kW]^{-1}$. For an oxide thickness $t=1$ nm, a depletion depth $W=35$ nm and $\epsilon_{\rm Si}/\epsilon_{\rm ox}=3$, a 20 nm wavelength keeps $0.54$ of the long-wavelength response, and filtering the gates this way lowers the factor from about 3 to about $1.5$.

\subsection*{Comparison with real gates}

The work functions and grain size above are rough typical values for polycrystalline titanium nitride gates. The gate is deliberately large: advanced logic gates are roughly 20 nm long and may cover few grains, where the many-grain limit does not apply. If the threshold is read at a subthreshold current, the linear average is the assumption that breaks, and the factor of 3 above is one example of the change, for sharp boundaries and the inputs used here; it is not a general value or a bound. Real films also need not be Poisson-Voronoi. For another area distribution, use its measured $\mathrm{CV}$ in equation (\ref{eq:cv}), provided that the work functions of the grains are independent of grain size and of one another.

Other sources of variability dilute the effect. In a planar device with uniform doping $N_a$, a dopant at depth $z$ shifts the threshold in proportion to $1-z/W$, where $W$ is the depletion depth. With Poisson dopant counts and oxide capacitance per area $C$,
\begin{equation}
\sigma_{\rm dop}^2=\frac{e^2}{C^2}\frac{N_a}{A}\int_0^W\!\left(1-\frac zW\right)^2dz=\frac{e^2N_aW}{3C^2A}.
\end{equation}
For $N_a=10^{18}\ \mathrm{cm^{-3}}$, $W=35$ nm and 1 nm of equivalent oxide, this is $5.0$ mV. Adding variances to the many-grain values,
\begin{equation}
\sqrt{\frac{11.09^2+5.02^2}{9.80^2+5.02^2}}\approx1.11 ,
\end{equation}
so in the many-grain limit the total spread rises by about 11 percent instead of 13. The numerical output below lists the remaining gate sizes.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GRAIN AREAS (unit: mean grain area)
sampled cells: 120000
sampled E[a^2]: 1.2778
sampled relative standard deviation CV: 0.5270
smallest, largest sampled area: 0.0215, 4.68
integral M0 = E[a^2]: 1.28018
CV from integral: 0.5293
many-grain ratio sqrt(M0): 1.1314
Voronoi M1, M2: 0.8489, 0.7360
point-pair M0, M1, M2: 1.2837, 0.8450, 0.7239
equal squares M0, M1, M2: 1.0000, 0.5214, 0.3333
EXAMPLE INPUTS
gate side: 100 nm; mean grain area: 100 nm2
N: 100; work-function step: 0.20 eV
fraction with high work function: 0.60
work-function standard deviation s: 97.98 meV
SCALED VARIANCE N Var/s^2 AT THIS N, GRAINS CUT BY GATE EDGE
Voronoi, formula: 1.1744
Voronoi, simulated gates: 1.1672
equal squares, formula: 0.9347
equal squares, simulated gates: 0.9386
THRESHOLD STANDARD DEVIATION
equal grains, many-grain law: 9.80 mV
Voronoi grains, many-grain law: 11.09 mV
equal grains, with edge cuts: 9.47 mV
Voronoi grains, with edge cuts: 10.62 mV
RATIO VORONOI/EQUAL OF STANDARD DEVIATIONS, WITH EDGE CUTS
N = 25: 1.1098
N = 100: 1.1209
N = 400: 1.1263
N = 2500: 1.1294
N = 10000: 1.1304
NEGLECTED EFFECTS
temperature: 300 K; kT/e: 25.85 mV
overdrive: 0.50 V; network: 40 x 40 pixels
network gates per grain type: 800
sd(network)/sd(area mean), Voronoi, strong inversion: 0.958 +- 0.003
sd(network)/sd(area mean), Voronoi, subthreshold: 2.991 +- 0.126
sd Voronoi/sd equal, subthreshold network: 1.173 +- 0.073
mean threshold shift, Voronoi, strong inversion: 9.91 mV
mean threshold shift, Voronoi, subthreshold: 27.17 mV
oxide equivalent thickness: 1.0 nm
doping: 1.0e+18 cm^-3; ni taken: 1.0e+10 cm^-3
depletion depth: 35.1 nm
random-dopant standard deviation: 5.02 mV
many-grain ratio of total spread with dopants: 1.1054
\end{verbatim}
